Coulomb Form Factor of a Fang-Howard Subband and Its Limits

Before computing screening or electron-electron scattering in a transistor channel, one must decide whether the electrons may be treated as a sheet of zero thickness. The sheet interaction has a simple form, but it overstates the interaction, and does so more and more as the wavelength of the momentum transfer shrinks toward the thickness of the layer. The form factor F(q) measures the excess. For the gallium nitride channel worked out below, F is 0.32 at the largest momentum transfer across the Fermi circle, so there the sheet overstates the bare interaction about threefold.

**1. Two thin sheets**

Let z be the coordinate normal to the layers, r the in-plane position and q > 0 the magnitude of the in-plane wavevector. The permittivity ε is the same everywhere, which is what ignoring image charges means. The in-plane transform of a function f is ∫d²r e^(−iq·r) f(r).

Place one electron at r = 0 and height z′. The potential energy U of a second electron obeys Poisson's equation,

∇²U = −(e²/ε) δ²(r) δ(z − z′).

The in-plane transform replaces the in-plane Laplacian by −q²:

d²U/dz² − q²U = −(e²/ε) δ(z − z′).

Away from z′ the solutions are e^(qz) and e^(−qz). Decay on both sides and continuity at z′ leave U = A e^(−q|z−z′|). Its slope is +qA just below z′ and −qA just above, a jump of −2qA. Integrating the equation across z′ shows that the jump must be −e²/ε. Hence A = e²/(2εq), and

U(q) = [e²/(2εq)] e^(−q|z−z′|).

Two limits test this. For z = z′ it is the strictly two-dimensional interaction e²/(2εq). For two electrons on the same normal, a distance s apart, the inverse transform at r = 0 is

∫d²q/(2π)² [e²/(2εq)] e^(−qs) = [e²/(4πε)] ∫₀^∞ e^(−qs) dq = e²/(4πεs),

which is Coulomb's law. The exponential says that a charge pattern of wavelength 2π/q is felt out to a distance of about 1/q from its plane.

**2. Any single subband**

Let both electrons occupy one subband with real envelope ψ(z) and density ρ = ψ², where ∫ρ dz = 1. Both keep this envelope during the interaction, so the matrix element is the average of U over the two densities:

V(q) = [e²/(2εq)] F(q),
F(q) = ∫∫ ρ(z) ρ(z′) e^(−q|z−z′|) dz dz′.

This is the direct interaction between electrons within the subband. A fixed point impurity would need a single average over ρ, and transitions between subbands would need products of different envelopes.

The integrand depends on the heights only through their separation. Define, for s ≥ 0,

C(s) = ∫ρ(z) ρ(z + s) dz.

The regions z′ > z and z′ < z contribute equally, so

F(q) = 2∫₀^∞ C(s) e^(−qs) ds.

Moving the whole density along z leaves C, and therefore F, unchanged.

Both limits can be found before choosing an envelope. For small q, expand the exponential:

F = 1 − q⟨|z−z′|⟩ + ½q²⟨(z−z′)²⟩ − …

Brackets denote averages over two independent electrons. Since e^(−u) ≥ 1 − u, the first two terms give a lower bound,

F ≥ 1 − q⟨|z−z′|⟩.

For large q, put u = qs:

F = (2/q) ∫₀^∞ C(u/q) e^(−u) du → 2C(0)/q = (2/q) ∫ρ² dz.

The interaction has become short-ranged in z, and what counts is the chance that the electrons are at the same height. The inequality ρ(z)ρ(z+s) ≤ ½[ρ(z)² + ρ(z+s)²], integrated over z, gives C(s) ≤ C(0). The limiting form is therefore also an upper bound, F ≤ 2C(0)/q. The two bounds and the leading limits hold for any density with finite mean separation and finite, continuous C near s = 0. The q² term of the expansion also needs a finite mean square separation.

**3. The Fang-Howard envelope**

Now take an impenetrable wall at z = 0 and

ψ(z) = (b³/2)^(1/2) z e^(−bz/2) for z > 0, and zero for z < 0.

The density is ρ = (b³/2) z² e^(−bz). The integral used repeatedly is

∫₀^∞ z^k e^(−az) dz = k!/a^(k+1).

With k = 2 and a = b it gives ∫ρ dz = (b³/2)(2/b³) = 1. With one and two further powers of z it gives

⟨z⟩ = (b³/2)(6/b⁴) = 3/b,
⟨z²⟩ = (b³/2)(24/b⁵) = 12/b².

The variance is 12/b² − 9/b² = 3/b².

For the separation function, multiply the two densities:

C(s) = (b⁶/4) e^(−bs) ∫₀^∞ z²(z+s)² e^(−2bz) dz.

Expand z²(z+s)² = z⁴ + 2sz³ + s²z². The three integrals, now with a = 2b, are

∫z⁴e^(−2bz) dz = 24/(32b⁵) = 3/(4b⁵),
∫z³e^(−2bz) dz = 6/(16b⁴) = 3/(8b⁴),
∫z²e^(−2bz) dz = 2/(8b³) = 1/(4b³).

Multiplying by b⁶/4 and by the coefficients 1, 2s and s² gives

C(s) = (b/16) e^(−bs) (3 + 3bs + b²s²).

As a check, ∫₀^∞ C ds = (b/16)(3/b + 3/b + 2/b) = 1/2, as F(0) = 1 requires.

The remaining integral has decay constant b + q:

F = (b/8) [3/(b+q) + 3b/(b+q)² + 2b²/(b+q)³].

Over the common denominator (b+q)³ the numerator in the bracket is

3(b² + 2bq + q²) + 3b(b + q) + 2b² = 8b² + 9bq + 3q².

The closed form is therefore

F(q) = b(8b² + 9bq + 3q²) / [8(b+q)³].

With p = b/(b+q) the line before reads F = (3p + 3p² + 2p³)/8. As q grows from zero to infinity, p falls from 1 to 0, so F falls steadily from 1 to 0.

The defining double integral, evaluated numerically without the separation function, was compared with the closed form. At q/b = 0.1, 1 and 10 both give 0.838655, 0.312500 and 0.037378.

**4. The two-dimensional limit**

Write x = q/b. Then

F = (1 + 9x/8 + 3x²/8)(1 + x)^(−3),
(1 + x)^(−3) = 1 − 3x + 6x² − …

Collecting powers,

F = 1 + (9/8 − 3)x + (3/8 − 27/8 + 6)x² + …
  = 1 − 15x/8 + 3x² − …

The general expansion of section 2 must give the same coefficients. The mean separation is

⟨|z−z′|⟩ = 2∫₀^∞ s C(s) ds
         = (b/8)(3/b² + 6/b² + 6/b²) = 15/(8b).

For independent electrons the mean square separation is twice the variance, so ½⟨(z−z′)²⟩ = 3/b². Both coefficients agree.

The limit x → 0 can be reached in two ways. At fixed q, letting b → ∞ squeezes the layer into a plane and V(q) → e²/(2εq). At fixed b, letting q → 0 makes the wavelength much longer than the thickness, with the same leading result.

The lower bound turns this into a usable condition. In this model 1 − F ≤ 15q/(8b), so the bare sheet interaction, taken as the reference, is reduced by at most a fraction η if

q ≤ 8bη/15.

This is sufficient, not necessary. At x = 0.1 the bound allows a reduction of 19 per cent, and the actual one is 16 per cent.

**5. The decay at large wavevector**

From section 3, C(0) = 3b/16. Section 2 then gives

F → 3b/(8q),
V(q) → 3e²b/(16εq²).

The form factor falls as 1/q and the interaction as 1/q², one power faster than for a sheet.

To find the first correction, set t = bs and expand C near zero separation:

(1 − t + t²/2 − …)(3 + 3t + t²)
  = 3 + (3 − 3)t + (1 − 3 + 3/2)t² + …
  = 3 − t²/2 + …

The linear term cancels. Using ∫₀^∞ s²e^(−qs) ds = 2/q³,

F = (b/8)[3/q − (b²/2)(2/q³) + …]
  = 3b/(8q) − b³/(8q³) + …

The missing 1/q² term makes the limiting form accurate sooner than it would otherwise be. At x = 100 the numerical double integral gives xF = 0.374988, against 3/8 − 1/(8x²) = 0.3749875.

**6. Choosing b from the charge in the channel**

The closed form holds for any b. To apply it, b is chosen by minimizing the mean-field energy per electron. Let n be the electron sheet density, m the effective mass and N_b the number per area of fixed negative charges in the buffer. The buffer charge is assumed to spread over a depth much greater than the electron layer, so across the layer its field is uniform and pushes the electrons toward the wall.

The kinetic energy needs the slope ψ′ = (b³/2)^(1/2)(1 − bz/2)e^(−bz/2). Its square integrates to

∫ψ′² dz = (b³/2)[1/b − b/b² + (b²/4)(2/b³)] = b²/4,

so the kinetic energy is (ħ²/2m)(b²/4) = ħ²b²/(8m).

The buffer field contributes the energy e²N_b⟨z⟩/ε = 3e²N_b/(εb).

For the electrons' own field, let B(z) = ∫_z^∞ ρ(z₁) dz₁ be the fraction lying beyond z. By Gauss's law, with the compensating positive charge at the interface, this part of the potential energy rises with slope e²nB(z)/ε. Measured from the wall, its average is

(e²n/ε) ∫₀^∞ B(z)² dz,

because an electron collects the slope at z only if it lies beyond z, which has probability B(z). The integral of B² is also the mean of the smaller of two heights, since B² is the probability that both exceed z. As min(z,z′) = ½(z + z′ − |z−z′|),

∫B² dz = 3/b − 15/(16b) = 33/(16b).

The mean separation that fixed the slope of F thus also enters the electrostatic energy. A factor ½ avoids counting each pair twice, and the energy per electron is

E(b) = ħ²b²/(8m) + (e²/ε)[3N_b/b + 33n/(32b)].

Setting dE/db = 0 gives

ħ²b/(4m) = (e²/ε)(3N_b + 33n/32)/b²,
b³ = [12me²/(εħ²)](N_b + 11n/32).

Both terms of E curve upward for b > 0, so this is the minimum. Exchange and correlation are left out of E.

**7. A gallium nitride channel**

The example has rough AlGaN/GaN values: m = 0.20 free-electron masses, relative permittivity 10.0, n = 5.0×10¹² cm⁻² = 0.050 nm⁻² and N_b = 1.0×10¹² cm⁻² = 0.010 nm⁻². These give e²/ε = 1.81 eV nm and ħ²/m = 0.381 eV nm². Therefore

b³ = 12(1.81/0.381)(0.010 + 0.0172) ≈ 1.55 nm⁻³,
b = 1.157 nm⁻¹.

Direct numerical minimization of the energy gives the same b to the digits shown. The mean depth is 3/b = 2.59 nm and the mean separation 15/(8b) = 1.62 nm.

With two spin states and one valley, n = 2πk_F²/(2π)², so k_F = √(2πn) = 0.5605 nm⁻¹. The largest transfer between two states on the Fermi circle is 2k_F = 1.121 nm⁻¹, for which x = 0.969. Then

F = [8 + 9(0.969) + 3(0.969)²]/[8(1.969)³] = 0.320.

The sheet interaction there is 1.81/(2×1.121) = 0.807 eV nm², and the subband interaction is 0.807×0.320 = 0.258 eV nm².

Neither limiting form serves at this wavevector. The linear form gives −0.82, still a valid lower bound but useless as an estimate. The large-q form gives 0.387, which is 21 per cent above the closed form. At q = 0.05 nm⁻¹, by contrast, F = 0.924.

**8. Restoring the images**

Suppose the barrier at z < 0 has permittivity ε_b. For a source at z′ > 0, add to e^(−q|z−z′|) a reflected wave R e^(−q(z+z′)) in the channel, and let the wave in the barrier be T e^(q(z−z′)). Continuity of potential and of normal displacement at z = 0 requires

1 + R = T,  ε(1 − R) = ε_b T,

so R = (ε − ε_b)/(ε + ε_b). The average of e^(−qz) over ρ is (b³/2)·2/(b+q)³ = b³/(b+q)³. It enters once for each electron, and

F_step = F + R [b/(b+q)]⁶.

For a grounded metal gate at z = −d in a uniform dielectric, the potential must vanish there. Subtracting e^(−q(z+z′+2d)) achieves this, and

F_gate = F − e^(−2qd) [b/(b+q)]⁶.

As q → 0 the constants cancel and the linear terms leave

F_gate → 2qd + (6 − 15/8)q/b = 2q[d + 33/(16b)].

The interaction then tends to the finite value (e²/ε)[d + 33/(16b)] instead of diverging as 1/q. The order of scales matters: the strictly two-dimensional form needs q ≪ b for the thickness and also qd ≫ 1 for the gate.

With ε_b/ε = 0.96 and d = 20 nm, each image taken separately, the values are:

q (nm⁻¹)   F       F_step   F_gate
0.010      0.984   1.003    0.347
0.050      0.924   0.940    0.819
1.121      0.320   0.320    0.320

The dielectric step changes F by about 2 per cent or less. It can lift F above 1 because V is still referred to the channel permittivity. At q = 0.010 nm⁻¹ the gate reduces the interaction to about a third, while at 2k_F it has no visible effect.

**9. Screening by the electrons themselves**

V(q) is the bare interaction. In linear mean-field response the static screened interaction is V/(1 + VΠ), where Π is the density response per unit potential energy. For one parabolic subband at zero temperature,

Π = [2m/(π²ħ²)] ∫₀^(k_F) k dk P∫₀^(2π) dθ/(q² + 2kq cos θ).

P denotes the principal value. The angular integral is 2π/[q√(q² − 4k²)] for k < q/2 and zero for k > q/2. For q ≤ 2k_F the radial integral therefore stops at q/2, where

∫₀^(q/2) k dk/√(q² − 4k²) = q/4.

Hence Π = m/(πħ²), the density of states, and

1 + VΠ = 1 + q_s F/q,  q_s = me²/(2πεħ²) = 0.756 nm⁻¹.

The divisor is 15.0 at q = 0.05 nm⁻¹ and 1.22 at 2k_F. When q ≪ q_s F, the screened interaction is close to e²/(2εq_s) and F nearly cancels. At 2k_F it does not. The sheet's own divisor is 1 + 0.756/1.121 = 1.67, so the screened values are 0.807/1.67 = 0.48 eV nm² for the sheet and 0.258/1.22 = 0.21 eV nm² for the subband. At fixed density and zero temperature, thickness still lowers the screened interaction to 44 per cent of the sheet value. At 300 K, with the same density in one subband, thermal smearing reduces Π at 2k_F to about 0.64 of the density of states, and the ratio becomes about 40 per cent.

**10. How far the envelope can be trusted**

A one-subband Hartree calculation with the same wall, charges and mass, but a free envelope, gives F(2k_F) = 0.364. The Fang-Howard value is 12 per cent below it. Minimizing the energy does not protect F to the same degree: near the Hartree minimum a small error in the envelope changes the energy in second order, but generally changes F in first order.

A second Hartree calculation has a 0.35 eV barrier, an interface polarization charge of 1.2×10¹³ cm⁻² and thermal filling of several subbands. At 300 K it puts 6.4 per cent of the lowest subband's density in the barrier and reduces its mean depth from the hard-wall value of 2.43 nm to about 1.6 nm. Yet F(2k_F) is 0.358, almost unchanged. There is no contradiction: a pure displacement of the density leaves F untouched, so a change of mean depth does not by itself imply a change of F. The near equality also owes something to cancellation, since barrier and temperature were changed together. The finite barrier alone, at zero temperature, widens the envelope and lowers F from 0.364 to 0.352. Thermal filling alone, behind the hard wall at 300 K, raises it to 0.370.

Set beside real AlGaN/GaN transistors, n is on the low side: an open channel often holds around 10¹³ cm⁻², and the present value suits one partly depleted by its gate. At 10¹³ cm⁻², with the same buffer charge, the Fang-Howard formulas give F(2k_F) = 0.28, because k_F grows faster with density than b does. The buffer charge varies with the compensation of the buffer and is a round choice. The hard wall and the fixed envelope are among the assumptions that real devices break, and the Hartree comparison moves F(2k_F) from 0.32 to about 0.36. A mass 10 per cent larger, at fixed charges, moves it to 0.328. The interface field of 1.09 MV/cm is below the rough breakdown scale of 3 MV/cm for gallium nitride.

Temperature limits the one-subband picture more than it limits F. The one-subband Fermi energy is 0.060 eV, while kT is 0.026 eV at 300 K and 0.039 eV at 450 K, so 2k_F is then a typical scale and not a sharp cutoff. In the finite-barrier calculation the lowest subband holds 93.5 per cent of the electrons at 300 K and 87.1 per cent at 450 K. The rest need form factors of their own. The Hartree calculations omit exchange, correlation, alloy disorder and the differences of mass and permittivity between the layers, so they are a comparison level and not a measurement. A local-density exchange-correlation potential narrows the envelope and raises F(2k_F) by about 0.01, to 0.376 for the hard wall and 0.367 for the finite barrier at 300 K, so the third digit of the Hartree values has no physical weight.

For this channel the decision is clear at 2k_F: with F between 0.32 and 0.38 in every version considered at this density, the sheet is a poor substitute. At q = 0.01 nm⁻¹ thickness costs less than 2 per cent of the bare interaction, and the gate is the larger correction to that bare interaction. Screening by the electrons is a separate and much larger effect there. The numerical output below lists the inputs and the main computed values.

Computed values

```
INPUTS (rough typical AlGaN/GaN values)
mass / free mass = 0.20
permittivity: GaN 10.0, AlGaN 9.6
electron density n = 5.0e+12 cm^-2
buffer charge N_b = 1.0e+12 cm^-2
polarization charge = 1.2e+13 cm^-2
band offset = 0.35 eV, gap = 3.4 eV
gate distance = 20 nm
FORM FACTOR: q/b, double integral, closed form
  0.1  0.838655  0.838655
  0.5  0.490741  0.490741
  1.0  0.312500  0.312500
  3.0  0.121094  0.121094
 10.0  0.037378  0.037378
b * mean separation = 1.875000
b^2 * half mean square separation = 3.000000
(2/b) * integral of rho^2 = 0.375000
(1-F)/(q/b) at q/b = 0.001: 1.8720
F*(q/b) at q/b = 100: 0.374988
EXAMPLE
b = 1.1572 nm^-1 (direct minimum 1.1572)
mean depth 3/b = 2.593 nm
mean separation 15/(8b) = 1.620 nm
k_F = 0.5605 nm^-1, 2k_F = 1.1210 nm^-1
2k_F/b = 0.9687
F(2k_F) = 0.3200
tail form 3b/(8q) at 2k_F = 0.3871
linear form 1-15q/(8b) at 2k_F = -0.8164
strict 2D V(2k_F) = 0.8071 eV nm^2
subband V(2k_F) = 0.2583 eV nm^2
NEGLECTED: q (nm^-1), F, with step, with gate, screening
0.010  0.9840  1.0034  0.3474  75.38
0.050  0.9243  0.9401  0.8193  14.97
1.121  0.3200  0.3203  0.3200  1.22
(screening = static zero-temperature divisor of V)
HARTREE COMPARISON, lowest subband
hard wall, one subband: F(2k_F) = 0.3637
  mean depth 2.434 nm, in barrier 0.00 %
  spacing E1-E0 0.0975 eV, lowest holds 100.0 %
finite barrier, 300 K: F(2k_F) = 0.3584
  mean depth 1.595 nm, in barrier 6.39 %
  spacing E1-E0 0.1024 eV, lowest holds 93.5 %
finite barrier, 450 K: F(2k_F) = 0.3638
  mean depth 1.552 nm, in barrier 6.60 %
  spacing E1-E0 0.1089 eV, lowest holds 87.1 %
F(2k_F) with mass 10 % larger = 0.3276
one-subband Fermi energy = 0.0598 eV
kT at 300 K = 0.0259 eV, at 450 K = 0.0388 eV
kinetic energy along z = 0.0638 eV
(Fermi + z kinetic energy)/gap = 0.036
interface field = 1.086 MV/cm
```
